\section*{The Temperature That Maximizes a Blackbody's In-Band Fraction at 13.5 nm}

A blackbody whose temperature can be chosen freely puts its largest fraction of radiated power into a narrow band around the wavelength $\lambda_0$ when
\begin{equation}
\frac{hc}{\lambda_0 kT}=x_*,\qquad x_*=4+W_0\!\left(-4e^{-4}\right)\approx 3.921, \label{eq:result}
\end{equation}
where $W_0$ is the principal branch of the Lambert function, defined by $W e^{W}=z$. If the band has full relative width $\delta=\Delta\lambda/\lambda_0\ll 1$, the fraction at this temperature is
\begin{equation}
F_{\max}\approx\frac{15}{\pi^4}\,x_*^3(4-x_*)\,\delta\approx 0.736\,\delta . \label{eq:height}
\end{equation}
For extreme-ultraviolet lithography the band of interest is 2\,\% wide at 13.5\,nm. The best temperature is then $kT\approx 23.4$\,eV, or $2.72\times10^5$\,K, and the fraction is 1.47\,\%. The wavelength is held fixed while the temperature varies, and the quantity maximized is the in-band share of the radiated power. It is neither the in-band power itself nor a share of the power fed into the source.

The starting point is Planck's law. A blackbody surface has the same radiance in all directions, so its exitance, the power leaving unit area into the outer hemisphere, is the radiance times $\int\cos\theta\,d\Omega=\pi$. Per unit wavelength this gives
\begin{equation}
M_\lambda=\frac{2\pi hc^2}{\lambda^5}\,\frac{1}{e^{x}-1},\qquad x=\frac{hc}{\lambda kT}. \label{eq:planck}
\end{equation}
The variable $x$ is the photon energy in units of $kT$. A band of fixed relative width is an interval of fixed length in $\ln\lambda$, so the natural density is the exitance per unit $\ln\lambda$, which is $\lambda M_\lambda$ because $d\lambda=\lambda\,d\ln\lambda$. Substituting $1/\lambda=xkT/(hc)$,
\begin{equation}
\lambda M_\lambda=\frac{2\pi hc^2}{\lambda^4}\frac{1}{e^x-1}
=2\pi hc^2\left(\frac{kT}{hc}\right)^{4}\frac{x^4}{e^x-1}
=\frac{2\pi (kT)^4}{h^3c^2}\,g(x),\qquad g(x)=\frac{x^4}{e^x-1}. \label{eq:log}
\end{equation}
At fixed temperature $\ln x$ and $\ln\lambda$ differ by a sign and a constant. An integral over $\ln\lambda$ is therefore an integral over $\ln x$ with the limits interchanged, and no further factor appears.

The total exitance requires $\int g\,d\ln x=\int_0^\infty x^3/(e^x-1)\,dx$. Expanding $1/(e^x-1)=\sum_{n\ge1}e^{-nx}$, whose terms are all positive so that sum and integral may be exchanged, and using $\int_0^\infty x^3e^{-nx}dx=6/n^4$, one finds
\begin{equation}
\int_0^\infty\frac{x^3}{e^x-1}\,dx=6\sum_{n=1}^\infty\frac{1}{n^4}. \label{eq:sum}
\end{equation}
The sum follows from the Fourier series of $y^2$ on $(-\pi,\pi)$. Its mean value is $\pi^2/3$. Its cosine coefficients, after two integrations by parts, are
\begin{equation}
a_n=\frac{2}{\pi}\int_0^\pi y^2\cos ny\,dy
=-\frac{4}{\pi n}\int_0^\pi y\sin ny\,dy
=-\frac{4}{\pi n}\left(-\frac{\pi(-1)^n}{n}\right)=\frac{4(-1)^n}{n^2}.
\end{equation}
Parseval's theorem equates $\frac1\pi\int_{-\pi}^{\pi}y^4dy$ to twice the squared mean plus $\sum a_n^2$:
\begin{equation}
\frac{2\pi^4}{5}=\frac{2\pi^4}{9}+16\sum_{n=1}^\infty\frac1{n^4}
\quad\Longrightarrow\quad
\sum_{n=1}^\infty\frac1{n^4}=\frac{1}{16}\cdot\frac{8\pi^4}{45}=\frac{\pi^4}{90}.
\end{equation}
The integral in (\ref{eq:sum}) is thus $\pi^4/15$, and the total exitance is $M=2\pi^5(kT)^4/(15h^3c^2)$, the Stefan--Boltzmann law.

Let the band run from $\lambda_0(1-\delta/2)$ to $\lambda_0(1+\delta/2)$, and let $x_0=hc/(\lambda_0kT)$. The short-wave edge lies at $x_S=x_0/(1-\delta/2)$ and the long-wave edge at $x_L=x_0/(1+\delta/2)$. Dividing in-band by total exitance cancels the prefactor of (\ref{eq:log}):
\begin{equation}
F=\frac{15}{\pi^4}\int_{x_L}^{x_S}g(x)\,\frac{dx}{x}\;\approx\;\frac{15}{\pi^4}\,g(x_0)\,\delta . \label{eq:F}
\end{equation}
The first form holds for any width $\delta<2$; the second holds for a narrow band, across which $g$ hardly changes. This requires $\delta\ll1$ and, for a cool body with its exponential spectrum, also $x_0\delta\ll1$. For given $\delta$, wavelength and temperature enter only through the product $\lambda_0T$ contained in $x_0$. The greatest fraction is therefore the same at every wavelength, and the best $kT$ is proportional to $1/\lambda_0$. At 6.7\,nm, for example, direct maximization gives 47.20\,eV and again 1.472\,\%.

In the narrow-band form, maximizing $F$ over temperature means maximizing $g$. Since $\ln g=4\ln x-\ln(e^x-1)$,
\begin{equation}
\frac{d\ln g}{d\ln x}=4-\frac{xe^x}{e^x-1}=4-p(x),\qquad p(x)=\frac{x}{1-e^{-x}}. \label{eq:slope}
\end{equation}
The function $p$ tends to 1 as $x\to0$ and grows without limit as $x\to\infty$. Its derivative is
\begin{equation}
p'(x)=\frac{1-e^{-x}-xe^{-x}}{(1-e^{-x})^2}, \label{eq:pprime}
\end{equation}
which is positive because $e^x>1+x$ for $x>0$. So $p$ passes through 4 once. Below that point $g$ rises with $x$, above it $g$ falls, and the stationary point is the single maximum. The condition $p=4$ reads $x=4-4e^{-x}$. With $w=x-4$ it becomes $w=-4e^{-4}e^{-w}$, or
\begin{equation}
w\,e^{w}=-4e^{-4}.
\end{equation}
One real solution is $w=-4$, which is $x=0$ and was introduced by clearing the denominator. The other is $w=W_0(-4e^{-4})\approx-0.0793$, and this gives (\ref{eq:result}).

The function $p$ has a direct physical meaning. At fixed wavelength the only temperature dependence of $M_\lambda$ is in $1/(e^x-1)$, and $d\ln x/d\ln T=-1$, so
\begin{equation}
\frac{\partial\ln M_\lambda}{\partial\ln T}=\frac{xe^x}{e^x-1}=p(x). \label{eq:exponent}
\end{equation}
A narrow band gains power locally as $T^{p}$, while the total grows as $T^4$. A cool body has $p>4$ in the band: heating populates the photon modes there faster than it raises the total, and the fraction rises. A hot body has $p<4$: the band still brightens, but by a smaller factor than the total, and the fraction falls. The optimum is the temperature at which both powers grow at the same relative rate. The exponent obtained by numerical differentiation of the in-band exitance at the optimum is 4.000. Since $p$ is positive, the in-band power has no maximum at any finite temperature.

The height follows without evaluating an exponential. At the optimum $1-e^{-x_*}=x_*/4$, hence $e^{-x_*}=1-x_*/4$, and
\begin{equation}
g(x_*)=x_*^4\,\frac{e^{-x_*}}{1-e^{-x_*}}
=x_*^4\,\frac{1-x_*/4}{x_*/4}=x_*^3(4-x_*).
\end{equation}
Inserted in (\ref{eq:F}), this is (\ref{eq:height}).

For the lithography band the photon energy is $hc/\lambda_0=91.84$\,eV. The arithmetic is then
\begin{align}
kT_*&=\frac{91.84\ \mathrm{eV}}{3.9207}=23.42\ \mathrm{eV},\\
g(x_*)&=(3.9207)^3\times0.07931=4.780,\\
F_{\max}&=\frac{15}{\pi^4}\times4.780\times0.02=0.736\times0.02=1.472\,\% .
\end{align}
Direct integration of Planck's law over the band, followed by a numerical search over temperature, gives 23.43\,eV and 1.472\,\%. At this optimum the surface radiates 30.96\,GW/cm$^2$ in all and 0.456\,GW/cm$^2$ in the band. Each in-band watt is thus accompanied by about 67 watts at other wavelengths.

The maximum is broad, which is why ``about 23\,eV'' is an adequate description. Differentiating (\ref{eq:slope}) once more gives $d^2\ln g/d(\ln x)^2=-x\,p'(x)$. At the optimum the numerator of (\ref{eq:pprime}) is
\begin{equation}
\frac{x_*}{4}-x_*\left(1-\frac{x_*}{4}\right)=\frac{x_*(x_*-3)}{4},
\end{equation}
and its denominator is $x_*^2/16$. Therefore $x_*p'(x_*)=4(x_*-3)$, and the curvature is $-4(x_*-3)=-3.683$. A change in $\ln T$ is an equal and opposite change in $\ln x_0$, so to second order
\begin{equation}
\frac{F}{F_{\max}}\approx1-2(x_*-3)\left(\ln\frac{T}{T_*}\right)^2 . \label{eq:flat}
\end{equation}
A loss of one tenth of the maximum corresponds to $|\ln(T/T_*)|=\sqrt{0.1/1.841}=0.233$, or $kT$ from 18.6 to 29.6\,eV. The directly computed range is 18.6 to 30.1\,eV.

The computed range extends further on the hot side than the quadratic estimate. The main reason lies in how the curvature varies. Writing $y=x/2$, one has $p=y+y\coth y$, and
\begin{equation}
\frac{d^2}{dy^2}\,(y\coth y)=\frac{2(y\coth y-1)}{\sinh^2y}>0,
\end{equation}
because $\tanh y<y$ for $y>0$. So $p'$ increases with $x$, and $x\,p'$ does too. The curve of $\ln g$ against $\ln x$ bends more strongly at large $x$, on the cold side. For equal factors in temperature, cooling below the optimum costs more than heating above it.

The two limits show the same asymmetry in a stronger form. For $kT\ll hc/\lambda_0$ the $-1$ in the denominator of $g$ is negligible, while for $kT\gg hc/\lambda_0$ one has $e^{x_0}-1\approx x_0$:
\begin{equation}
F\approx\frac{15}{\pi^4}\,x_0^4e^{-x_0}\,\delta\quad(1\ll x_0\ll1/\delta),\qquad
F\approx\frac{15}{\pi^4}\,x_0^3\,\delta\quad(x_0\ll1). \label{eq:limits}
\end{equation}
On the cold side the band lies in the exponential tail of the spectrum. On the hot side the in-band power grows only as $T$ against $T^4$ for the total, and the fraction decays as $T^{-3}$. The following values for the 2\,\% band at 13.5\,nm run from the cold limit towards the hot one:
\begin{center}
\begin{tabular}{ccc}
$kT$ (eV) & fraction (\%) & in-band exitance (GW/cm$^2$)\\
10 & 0.225 & 0.0023\\
15 & 0.951 & 0.0495\\
20 & 1.402 & 0.2306\\
25 & 1.461 & 0.5868\\
30 & 1.329 & 1.1069\\
40 & 0.958 & 2.5221\\
60 & 0.467 & 6.2229
\end{tabular}
\end{center}
At 10\,eV, where $x_0=9.18$, the cold limit already applies well. At 60\,eV, where $x_0=1.53$, the hot limit does not yet apply. The last column shows the difference between a large fraction and a large power. From 25 to 60\,eV the in-band exitance grows by a factor $6.2229/0.5868=10.6$, but the total grows by $(60/25)^4=33.2$. The fraction therefore falls by $33.2/10.6=3.1$, as the middle column shows. Above the optimum, a hotter blackbody is the brighter source in the band and the less selective one.

The finite width of the band remains to be considered. The edges $x_S$ and $x_L$ both scale as $1/T$, so differentiating the integral in (\ref{eq:F}) with respect to its limits gives
\begin{equation}
\frac{dF}{d\ln T}=\frac{15}{\pi^4}\left[g(x_L)-g(x_S)\right]. \label{eq:edges}
\end{equation}
If both edges lie above $x_*$, where $g$ decreases, the bracket is positive; if both lie below, it is negative. When they straddle $x_*$, heating moves both to smaller $x$, which lowers $g(x_L)$ and raises $g(x_S)$, so the bracket decreases steadily. It vanishes once. A band of finite width thus also has a single best temperature, at which the spectrum per unit $\ln\lambda$ is equally high at its two edges.

To find the size of the effect, set $u=\ln x$ and $G(u)=g(x)$. In this variable the band has midpoint $c$ and half-width $\eta$ given by
\begin{align}
c&=\tfrac12\ln(x_Sx_L)=\ln x_0-\tfrac12\ln\!\left(1-\tfrac{\delta^2}{4}\right)=\ln x_0+\frac{\delta^2}{8}+O(\delta^4),\\
\eta&=\tfrac12\ln\frac{1+\delta/2}{1-\delta/2}=\frac{\delta}{2}+\frac{\delta^3}{24}+O(\delta^5).
\end{align}
Taylor expansion about the midpoint removes the odd terms, leaving $\int G\,du=2\eta\,G(c)+\tfrac13\eta^3G''(c)+O(\eta^5)$. Now keep the temperature at the narrow-band optimum, $x_0=x_*$. Because $G'$ vanishes there, the midpoint offset $\delta^2/8$ changes $G(c)$ only at order $\delta^4$. With $G''=-4(x_*-3)G$ at the optimum,
\begin{align}
F&=\frac{15}{\pi^4}\,g(x_*)\left[\delta+\frac{\delta^3}{12}-\frac{4(x_*-3)\delta^3}{24}+O(\delta^5)\right]\nonumber\\
&=\frac{15}{\pi^4}\,g(x_*)\,\delta\left[1+\frac{7-2x_*}{12}\,\delta^2+O(\delta^4)\right]. \label{eq:width}
\end{align}
The coefficient is $-0.0701$; integration over a 10\,\% band gives $-0.0707$, which still contains the higher terms. At 2\,\% width the relative correction is $-2.8\times10^{-5}$.

The best temperature shifts as well. Expanding the condition $G(c+\eta)=G(c-\eta)$ gives $G'(c)+\eta^2G'''(c)/6\approx0$, so $c$ departs from $\ln x_*$ by a term of order $\delta^2$, and so does $\ln x_0$. For the 2\,\% band the best $kT$ rises by 0.0016\,eV. Since $F$ is stationary, this shift alters its maximum only at relative order $\delta^4$, and (\ref{eq:width}) gives the maximum itself to the order shown.

The condition $p=4$ should be distinguished from the Wien displacement rules, which locate the peak of a spectrum at fixed temperature. From (\ref{eq:planck}), $M_\lambda$ at fixed $T$ is proportional to $x^5/(e^x-1)$. The density per unit frequency is $M_\nu=M_\lambda\lambda^2/c$, proportional to $x^3/(e^x-1)$. Repeating the step (\ref{eq:slope}) with exponent $n$ in place of 4 gives
\begin{equation}
x=n\left(1-e^{-x}\right),\qquad n=5\ \text{for}\ M_\lambda,\quad n=4\ \text{for}\ \lambda M_\lambda,\quad n=3\ \text{for}\ M_\nu .
\end{equation}
Placing the peak of $M_\lambda$ at 13.5\,nm requires $x=4.965$ and $kT=18.50$\,eV, where the fraction is 1.315\,\%. Placing the peak of $M_\nu$ there requires $x=2.821$ and $kT=32.55$\,eV, with a fraction of 1.235\,\%. Both are below the maximum.

The role of the relative bandwidth is worth stating precisely. If the wavelength is fixed and only the temperature varies, a band given as $\Delta\lambda$ in nanometres is equally a band of fixed $\delta=\Delta\lambda/\lambda_0$, and the best temperature is the same. The distinction matters when different wavelengths are compared. With fixed $\delta$ the fraction depends on $\lambda_0T$ alone, so the best temperature for a given wavelength and the best wavelength for a given temperature obey the same condition. With fixed $\Delta\lambda$ they do not.

These results assume a Planck spectrum at one temperature. An emissivity that is the same at all wavelengths cancels from $F$. An emissivity that varies with wavelength in general does not. In the simplest case it has the value $\epsilon_b$ inside the band and $\epsilon_o$ everywhere outside, and the fraction becomes
\begin{equation}
F_\epsilon=\frac{\epsilon_bF}{\epsilon_bF+\epsilon_o(1-F)},
\end{equation}
which exceeds $F$ whenever $\epsilon_b>\epsilon_o$ and approaches 1 as $\epsilon_o/\epsilon_b\to0$. The value of 1.47\,\% is therefore no upper limit for a plasma whose strong lines are concentrated near 13.5\,nm and which is transparent elsewhere. For such a source the best temperature also depends on which ions are present and how they emit, and $kT\approx23.4$\,eV need not be its optimum. In this model the gain in selectivity comes from suppressing the out-of-band emission: with $\epsilon_b\le1$, the in-band exitance cannot exceed that of a blackbody at the same temperature. The numerical output below lists the computed values.

\section*{Calculated quantities}
\begin{verbatim}
wavelength: 13.5 nm
full relative bandwidth: 2.0 %
photon energy: 91.840 eV
x_star: 3.92069
g(x_star): 4.77984
fraction per unit relative bandwidth: 0.73605
best kT, narrow-band formula: 23.424 eV
best kT, direct maximization: 23.426 eV
best temperature: 2.7183e+05 K
greatest fraction, formula: 1.4721 %
greatest fraction, direct: 1.4721 %
shift of best kT by finite width: 0.00163 eV
width coefficient, formula: -0.0701
width coefficient, direct at 10 % width: -0.0707
relative width correction at 2 %: -2.80e-05
total exitance at best kT: 30.96 GW/cm^2
in-band exitance at best kT: 0.4557 GW/cm^2
in-band exponent at best kT: 4.000
curvature of ln F, formula: -3.6828
curvature of ln F, direct: -3.6827
kT (eV) | fraction (%) | in-band exitance (GW/cm^2)
 10 | 0.225 | 0.0023
 15 | 0.951 | 0.0495
 20 | 1.402 | 0.2306
 25 | 1.461 | 0.5868
 30 | 1.329 | 1.1069
 40 | 0.958 | 2.5221
 60 | 0.467 | 6.2229
90 % range of kT, direct: 18.64 to 30.12 eV
90 % range of kT, quadratic: 18.56 to 29.57 eV
peak per unit wavelength at 13.5 nm: x = 4.9651, kT = 18.50 eV, fraction = 1.315 %
peak per unit frequency at 13.5 nm: x = 2.8214, kT = 32.55 eV, fraction = 1.235 %
at 6.7 nm: best kT = 47.20 eV, fraction = 1.4721 %
\end{verbatim}
